**Absolute deformation potentials of a model trilayer slab**

The program compares two routes to D = d(ε − V_vac)/de, where ε is a band-edge eigenvalue, V_vac the vacuum level and e the in-plane strain. One route takes symmetric differences of relaxed slabs; the other evaluates A − gΛ/K, with A the clamped slope, g = dε/dh, K and Λ the second derivatives of the total energy, and h the height of the outer atoms. It asserts that the extrapolated differences agree with the derivative formula within 0.005 eV for both band edges. Further assertions cover the vacuum level by radial quadrature, the force by energy differences, the error caused by a residual force, the additivity of biaxial strain, and changes of cell height, cutoff and k mesh. The output gives D_xx = −8.04 eV for the conduction edge, from a clamped part of +7.87 eV and an internal part of −15.91 eV. For the valence edge the two parts nearly cancel, leaving about −0.08 eV at the 200 eV cutoff, where the second decimal is not yet converged. The parameters are round model values and describe no particular material.

## Numerical check

```python
"""Absolute deformation potentials of a mirror-symmetric slab.

Result under test: for a nondegenerate state with energy eps(e,h), vacuum
level V(e), total energy E(e,h) and relaxed height h*(e),
  D = d[eps(e,h*(e)) - V(e)]/de
    = partial(eps-V)/partial e - (d eps/dh) * E_he / E_hh.
The left side comes from symmetric differences of relaxed slabs, the right
side from expectation values and force derivatives at zero strain.
e = in-plane strain, h = height of the outer X atoms above the central M atom.
Model: independent electrons in Gaussian wells -depth*exp(-r^2/width^2), four
electrons per cell, plus harmonic M-X bonds. The bond rest length is set so
that the force on h vanishes at a chosen height for the imposed in-plane lattice.
Algebra in atomic units.
"""
from functools import lru_cache
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import root_scalar

EV = physical_constants["Hartree energy in eV"][0]
ANG = physical_constants["Bohr radius"][0] * 1e10

LATTICE = 3.2 / ANG
HEIGHT = 1.30 / ANG
LENGTH = 12.0 / ANG
LONG_LENGTH = 15.0 / ANG
WIDTH = 0.95 / ANG
DEPTH_X = 60.0 / EV
DEPTH_M = 32.0 / EV
SPRING = 100.0 / EV * ANG**2
CUTOFF = 200.0 / EV
HIGH_CUTOFF = 300.0 / EV
COARSE_MESH = ((0.25, 0.25),)
FINE_MESH = tuple((p, q) for p in (0.125, 0.375) for q in (0.125, 0.375))
ZERO = (0.0, 0.0)


def index_limits(length, cutoff):
    gmax = np.sqrt(2 * cutoff)
    return [int(gmax * s / (2 * np.pi)) + 1 for s in (LATTICE, LATTICE, length)]


@lru_cache(maxsize=None)
def plane_waves(k, parity, length, cutoff):
    """Plane waves combined into even (+1) or odd (-1) functions of z."""
    lx, ly, lz = index_limits(length, cutoff)
    first = 0 if parity > 0 else 1
    n = np.array(np.meshgrid(np.arange(-lx, lx + 1), np.arange(-ly, ly + 1),
                             np.arange(first, lz + 1), indexing="ij"))
    n = n.reshape(3, -1)
    kinetic = 2 * np.pi**2 * (((n[0] + k[0]) / LATTICE)**2
                              + ((n[1] + k[1]) / LATTICE)**2
                              + (n[2] / length)**2)
    n = n[:, kinetic <= cutoff]
    shape = (4 * lx + 1, 4 * ly + 1, 4 * lz + 1)
    dx = n[0][:, None] - n[0][None, :] + 2 * lx
    dy = n[1][:, None] - n[1][None, :] + 2 * ly
    dz = n[2][:, None] - n[2][None, :] + 2 * lz
    sz = n[2][:, None] + n[2][None, :] + 2 * lz
    minus = np.ravel_multi_index((dx, dy, dz), shape)
    plus = np.ravel_multi_index((dx, dy, sz), shape)
    factor = np.where(n[2] == 0, np.sqrt(0.5), 1.0)
    return n, minus, plus, np.outer(factor, factor)


def potential_tables(strain, h, length, cutoff):
    """Fourier coefficients (zero cell average), and d/d(strain_x), d/dh."""
    lx, ly, lz = index_limits(length, cutoff)
    nx, ny, nz = np.meshgrid(np.arange(-2 * lx, 2 * lx + 1),
                             np.arange(-2 * ly, 2 * ly + 1),
                             np.arange(-2 * lz, 2 * lz + 1), indexing="ij")
    ax, ay = LATTICE * (1 + strain[0]), LATTICE * (1 + strain[1])
    gx, gy, gz = (2 * np.pi * nx / ax, 2 * np.pi * ny / ay,
                  2 * np.pi * nz / length)
    gauss = (np.pi**1.5 * WIDTH**3 / (ax * ay * length)
             * np.exp(-(gx**2 + gy**2 + gz**2) * WIDTH**2 / 4))
    phase = 1 - 2 * ((nx + ny) % 2)
    value = -gauss * (DEPTH_M + 2 * DEPTH_X * phase * np.cos(gz * h))
    value[2 * lx, 2 * ly, 2 * lz] = 0.0
    by_strain = value * (-1 + gx**2 * WIDTH**2 / 2) / (1 + strain[0])
    by_height = 2 * gauss * DEPTH_X * phase * gz * np.sin(gz * h)
    return value.ravel(), by_strain.ravel(), by_height.ravel()


def solve(k, parity, strain, h, length=LENGTH, cutoff=CUTOFF):
    n, minus, plus, norm = plane_waves(k, parity, length, cutoff)
    table = potential_tables(strain, h, length, cutoff)
    matrix = norm * (table[0][minus] + parity * table[0][plus])
    px = 2 * np.pi * (n[0] + k[0]) / (LATTICE * (1 + strain[0]))
    py = 2 * np.pi * (n[1] + k[1]) / (LATTICE * (1 + strain[1]))
    pz = 2 * np.pi * n[2] / length
    matrix[np.diag_indices_from(matrix)] += (px**2 + py**2 + pz**2) / 2
    levels, vectors = eigh(matrix, subset_by_index=[0, 3])
    return levels, vectors, table, px


def height_slope(k, parity, vector, table, length, cutoff):
    _, minus, plus, norm = plane_waves(k, parity, length, cutoff)
    return vector @ (norm * (table[2][minus] + parity * table[2][plus])) @ vector


def state_slopes(state, h, length=LENGTH, cutoff=CUTOFF):
    """Unaligned d eps/d strain_x, d eps/dh and band velocity, zero strain."""
    k, parity, band = state
    _, vectors, table, px = solve(k, parity, ZERO, h, length, cutoff)
    c = vectors[:, band]
    _, minus, plus, norm = plane_waves(k, parity, length, cutoff)
    by_strain = c @ (norm * (table[1][minus] + parity * table[1][plus])) @ c
    by_strain -= np.sum(c**2 * px**2)
    return (by_strain, height_slope(k, parity, c, table, length, cutoff),
            np.sum(c**2 * px))


def vacuum_level(strain, h, length=LENGTH, z=None):
    """Plane-averaged potential at z, by default midway between slabs."""
    z = length / 2 if z is None else z
    g = 2 * np.pi * np.arange(1, 81) / length
    volume = LATTICE**2 * (1 + strain[0]) * (1 + strain[1]) * length
    coefficient = (-np.pi**1.5 * WIDTH**3 / volume * np.exp(-g**2 * WIDTH**2 / 4)
                   * (DEPTH_M + 2 * DEPTH_X * np.cos(g * h)))
    return 2 * np.sum(coefficient * np.cos(g * z))


def electronic_part(strain, h, length=LENGTH, mesh=COARSE_MESH):
    """Occupied band energy from vacuum and its derivative with h."""
    energy = slope = 0.0
    vacuum = vacuum_level(strain, h, length)
    for k in mesh:
        for parity in (1, -1):
            levels, vectors, table, _ = solve(k, parity, strain, h, length)
            energy += 2 * (levels[0] - vacuum) / len(mesh)
            slope += 2 * height_slope(k, parity, vectors[:, 0], table,
                                      length, CUTOFF) / len(mesh)
    return energy, slope


# Rest length that balances the electronic force at the chosen height.
bond0 = np.sqrt(LATTICE**2 / 2 + HEIGHT**2)
electron_slope = electronic_part(ZERO, HEIGHT)[1]
REST = bond0 + electron_slope * bond0 / (8 * SPRING * HEIGHT)


def energy_and_slope(strain, h, length=LENGTH, mesh=COARSE_MESH):
    """Total energy per cell and its derivative with respect to h."""
    energy, slope = electronic_part(strain, h, length, mesh)
    lateral2 = LATTICE**2 * ((1 + strain[0])**2 + (1 + strain[1])**2) / 4
    d = np.sqrt(lateral2 + h**2)
    return (energy + 4 * SPRING * (d - REST)**2,
            slope + 8 * SPRING * (d - REST) * h / d)


@lru_cache(maxsize=None)
def relax(strain, length=LENGTH):
    result = root_scalar(lambda h: energy_and_slope(strain, h, length)[1],
                         x0=HEIGHT, x1=HEIGHT - 0.01 / ANG,
                         method="secant", xtol=1e-8)
    # h = 0 is also stationary by symmetry, so the branch is checked too.
    assert abs(result.root - HEIGHT) < 0.2 / ANG
    assert abs(energy_and_slope(strain, result.root, length)[1]) < 1e-7
    return result.root


def stiffness_at(strain, h, mesh=COARSE_MESH, dh=0.001):
    return (energy_and_slope(strain, h + dh, mesh=mesh)[1]
            - energy_and_slope(strain, h - dh, mesh=mesh)[1]) / (2 * dh)


def band_edges(h):
    """Edges if the lowest band of each parity is filled; symmetry: kx >= ky."""
    valence, conduction = (-np.inf, None), (np.inf, None)
    for i in range(5):
        for j in range(i + 1):
            k = (i / 8, j / 8)
            for parity in (1, -1):
                e = solve(k, parity, ZERO, h)[0]
                if e[0] > valence[0] + 1e-8:
                    valence = (e[0], (k, parity, 0))
                if e[1] < conduction[0] - 1e-8:
                    conduction = (e[1], (k, parity, 1))
    return valence, conduction


@lru_cache(maxsize=None)
def raw_level(state, strain, h, length):
    k, parity, band = state
    return solve(k, parity, strain, h, length)[0][band]


def level(state, strain, h, length=LENGTH, aligned=True):
    raw = raw_level(state, strain, h, length)
    return raw - vacuum_level(strain, h, length) if aligned else raw


def symmetric_difference(state, direction, step, length=LENGTH, aligned=True,
                         fixed_height=None):
    ends = []
    for sign in (1, -1):
        strain = (sign * step * direction[0], sign * step * direction[1])
        h = relax(strain, length) if fixed_height is None else fixed_height
        ends.append(level(state, strain, h, length, aligned))
    return (ends[0] - ends[1]) / (2 * step)


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}f} {unit}")


# Reference structure and vacuum level.
h0 = relax(ZERO)
vac0 = vacuum_level(ZERO, h0)
well = quad(lambda r: 4 * np.pi * r**2 * np.exp(-(r / WIDTH)**2),
            0, 12 * WIDTH)[0]
vac_quadrature = (DEPTH_M + 2 * DEPTH_X) * well / (LATTICE**2 * LENGTH)
assert abs(vac0 - vac_quadrature) < 1e-7
flatness = abs(vacuum_level(ZERO, h0, z=LENGTH / 2 - 1 / ANG) - vac0)
assert flatness * EV < 1e-3

# Force from expectation values against differences of the total energy.
trial, dh = h0 + 0.1, 0.001
numeric_slope = (energy_and_slope(ZERO, trial + dh)[0]
                 - energy_and_slope(ZERO, trial - dh)[0]) / (2 * dh)
assert abs(numeric_slope - energy_and_slope(ZERO, trial)[1]) < 1e-5

show("Lattice constant", LATTICE * ANG, "angstrom", 2)
show("Cell height L", LENGTH * ANG, "angstrom", 1)
show("Longer cell height", LONG_LENGTH * ANG, "angstrom", 1)
show("Well width", WIDTH * ANG, "angstrom", 2)
print(f"Well depths X, M: {DEPTH_X * EV:.1f}, {DEPTH_M * EV:.1f} eV")
show("Bond spring constant", SPRING * EV / ANG**2, "eV/angstrom^2", 1)
show("Electronic slope dE/dh to balance", electron_slope * EV / ANG,
     "eV/angstrom")
show("Computed bond rest length", REST * ANG, "angstrom")
show("Plane-wave cutoff", CUTOFF * EV, "eV", 0)
show("Unstrained height h", h0 * ANG, "angstrom")
show("Vacuum level above cell average", vac0 * EV, "eV")

valence, conduction = band_edges(h0)
show("Band gap on k mesh", (conduction[0] - valence[0]) * EV, "eV", 3)
collapsed = band_edges(0.0)
show("Second even band bottom minus lowest odd band top, h=0",
     (collapsed[1][0] - collapsed[0][0]) * EV, "eV", 3)
assert conduction[0] > valence[0]
assert conduction[0] < vac0
edges = {"VBM": valence[1], "CBM": conduction[1]}

# Internal-strain response from derivatives of the force.
de = 0.001


def response(mesh):
    coupling = (energy_and_slope((de, 0.0), h0, mesh=mesh)[1]
                - energy_and_slope((-de, 0.0), h0, mesh=mesh)[1]) / (2 * de)
    return stiffness_at(ZERO, h0, mesh), coupling


K, coupling = response(COARSE_MESH)
assert K > 0
dh_de = -coupling / K
K_fine, coupling_fine = response(FINE_MESH)
dh_de_fine = -coupling_fine / K_fine
assert abs(dh_de_fine / dh_de - 1) < 0.1
step, wide_step = 0.0025, 0.02
dh_de_relaxed = (relax((step, 0.0)) - relax((-step, 0.0))) / (2 * step)
assert abs(dh_de_relaxed / dh_de - 1) < 0.02
K_wide = stiffness_at((wide_step, 0.0), relax((wide_step, 0.0)))
assert 0 < K_wide < K

show("Stiffness E_hh", K * EV / ANG**2, "eV/angstrom^2", 3)
show(f"Stiffness E_hh at strain {wide_step}", K_wide * EV / ANG**2,
     "eV/angstrom^2", 3)
show("Coupling E_he", coupling * EV / ANG, "eV/angstrom", 3)
show("dh/de from forces", dh_de * ANG, "angstrom")
show(f"dh/de from relaxed slabs, step {step}", dh_de_relaxed * ANG, "angstrom")
show("dh/de from forces, 4x4 k mesh", dh_de_fine * ANG, "angstrom")

for name, state in edges.items():
    k, parity, band = state
    e = solve(k, parity, ZERO, h0)[0]
    isolation = min(abs(e[band] - e[m]) for m in range(4) if m != band)
    raw_slope, g, velocity = state_slopes(state, h0)
    clamped = raw_slope + vac0
    internal = g * dh_de
    reference = clamped + internal
    d1 = symmetric_difference(state, (1, 0), step)
    d2 = symmetric_difference(state, (1, 0), 2 * step)
    d_wide = symmetric_difference(state, (1, 0), wide_step)
    extrapolated = (4 * d1 - d2) / 3
    e0 = level(state, ZERO, h0)

    print(f"{name} k=({k[0]:.3f},{k[1]:.3f}), z parity {parity:+d}, "
          f"velocity {velocity * EV * ANG:.4f} eV angstrom")
    show(f"{name} energy from vacuum", e0 * EV, "eV")
    show(f"{name} d eps/dh", g * EV / ANG, "eV/angstrom")
    print(f"{name} clamped, internal parts of D_xx: "
          f"{clamped * EV:.4f}, {internal * EV:.4f} eV")
    show(f"{name} D_xx by chain rule", reference * EV, "eV")
    print(f"{name} D_xx relaxed, steps {step}, {2 * step}, {wide_step}: "
          f"{d1 * EV:.4f}, {d2 * EV:.4f}, {d_wide * EV:.4f} eV")
    show(f"{name} D_xx extrapolated", extrapolated * EV, "eV")
    show(f"{name} D_xx extrapolated", extrapolated, "hartree", 5)

    assert isolation > 1e-3
    clamped_difference = symmetric_difference(state, (1, 0), step,
                                              fixed_height=h0)
    assert abs(clamped_difference - clamped) * EV < 0.03
    # Fourth-order terms in the step set these two tolerances.
    assert abs(extrapolated - reference) * EV < 0.005
    err1, err2 = (d1 - reference) * EV, (d2 - reference) * EV
    assert abs(err2 - 4 * err1) < 0.15 * abs(err2) + 1e-3

    h_plus = relax((step, 0.0))
    e_plus = level(state, (step, 0.0), h_plus)
    one_sided = (e_plus - e0) / step

    # Deliberately incomplete relaxation at positive strain only.
    h_bad = h_plus + 0.002 / ANG
    residual = energy_and_slope((step, 0.0), h_bad)[1]
    error_seen = (level(state, (step, 0.0), h_bad) - e_plus) / (2 * step)
    error_predicted = g * residual / K / (2 * step)

    d_long = symmetric_difference(state, (1, 0), step, LONG_LENGTH)
    raw = symmetric_difference(state, (1, 0), step, aligned=False)
    raw_long = symmetric_difference(state, (1, 0), step, LONG_LENGTH, False)
    high = state_slopes(state, h0, cutoff=HIGH_CUTOFF)[0] + vac0
    d_yy = symmetric_difference(state, (0, 1), step / 2)
    d_biaxial = symmetric_difference(state, (1, 1), step / 2)

    # Best step when each level is uncertain by 1 meV.
    curvature = abs(d2 - d1) * EV / (3 * step**2)
    noise = 0.001
    best = (noise / (2 * curvature))**(1 / 3)
    trial_steps = np.geomspace(best / 20, best * 20, 20001)
    bound = curvature * trial_steps**2 + noise / trial_steps

    show(f"{name} one-sided estimate, step {step}", one_sided * EV, "eV")
    print(f"{name} unaligned slope, short, long cell: "
          f"{raw * EV:.4f}, {raw_long * EV:.4f} eV")
    show(f"{name} aligned slope, long cell", d_long * EV, "eV")
    show(f"{name} clamped D_xx at {HIGH_CUTOFF * EV:.0f} eV cutoff",
         high * EV, "eV")
    print(f"{name} D_yy, D_biaxial, step {step / 2}: "
          f"{d_yy * EV:.4f}, {d_biaxial * EV:.4f} eV")
    show(f"{name} residual slope after 0.002 angstrom offset",
         residual * EV / ANG, "eV/angstrom")
    print(f"{name} resulting error in D, seen, predicted: "
          f"{error_seen * EV:.4f}, {error_predicted * EV:.4f} eV")
    show(f"{name} best strain step for 1 meV noise", best, "(dimensionless)")

    assert (abs(error_seen - error_predicted) * EV
            < 0.15 * abs(error_predicted) * EV + 0.01)
    # The aligned slope must not depend on the cell height; the plane-wave
    # sets of the two cells differ near the cutoff.
    assert abs(d_long - d1) * EV < 0.05
    assert abs(raw_long - raw) * EV > 0.5
    assert abs(high - clamped) * EV < 0.1
    assert abs(d_biaxial - reference - d_yy) * EV < 0.03
    assert abs(trial_steps[np.argmin(bound)] / best - 1) < 2e-3

print("PASS")
```

Printed output:

```
Lattice constant: 3.20 angstrom
Cell height L: 12.0 angstrom
Longer cell height: 15.0 angstrom
Well width: 0.95 angstrom
Well depths X, M: 60.0, 32.0 eV
Bond spring constant: 100.0 eV/angstrom^2
Electronic slope dE/dh to balance: 10.4284 eV/angstrom
Computed bond rest length: 2.6358 angstrom
Plane-wave cutoff: 200 eV
Unstrained height h: 1.3000 angstrom
Vacuum level above cell average: 5.9055 eV
Band gap on k mesh: 10.641 eV
Second even band bottom minus lowest odd band top, h=0: -2.197 eV
Stiffness E_hh: 138.521 eV/angstrom^2
Stiffness E_hh at strain 0.02: 95.451 eV/angstrom^2
Coupling E_he: 378.892 eV/angstrom
dh/de from forces: -2.7353 angstrom
dh/de from relaxed slabs, step 0.0025: -2.7367 angstrom
dh/de from forces, 4x4 k mesh: -2.7372 angstrom
VBM k=(0.500,0.500), z parity -1, velocity 0.0000 eV angstrom
VBM energy from vacuum: -20.6648 eV
VBM d eps/dh: 0.2525 eV/angstrom
VBM clamped, internal parts of D_xx: 0.6091, -0.6908 eV
VBM D_xx by chain rule: -0.0817 eV
VBM D_xx relaxed, steps 0.0025, 0.005, 0.02: -0.0825, -0.0848, -0.1419 eV
VBM D_xx extrapolated: -0.0817 eV
VBM D_xx extrapolated: -0.00300 hartree
VBM one-sided estimate, step 0.0025: -0.0859 eV
VBM unaligned slope, short, long cell: -5.9880, -4.8074 eV
VBM aligned slope, long cell: -0.0829 eV
VBM clamped D_xx at 300 eV cutoff: 0.5980 eV
VBM D_yy, D_biaxial, step 0.00125: -0.0819, -0.1649 eV
VBM residual slope after 0.002 angstrom offset: 0.2697 eV/angstrom
VBM resulting error in D, seen, predicted: 0.1015, 0.0983 eV
VBM best strain step for 1 meV noise: 0.0158 (dimensionless)
CBM k=(0.500,0.000), z parity +1, velocity 0.0000 eV angstrom
CBM energy from vacuum: -10.0240 eV
CBM d eps/dh: 5.8178 eV/angstrom
CBM clamped, internal parts of D_xx: 7.8696, -15.9132 eV
CBM D_xx by chain rule: -8.0436 eV
CBM D_xx relaxed, steps 0.0025, 0.005, 0.02: -8.0530, -8.0814, -8.7529 eV
CBM D_xx extrapolated: -8.0435 eV
CBM D_xx extrapolated: -0.29559 hartree
CBM one-sided estimate, step 0.0025: -8.3001 eV
CBM unaligned slope, short, long cell: -13.9585, -12.7765 eV
CBM aligned slope, long cell: -8.0520 eV
CBM clamped D_xx at 300 eV cutoff: 7.8669 eV
CBM D_yy, D_biaxial, step 0.00125: -4.5059, -12.5657 eV
CBM residual slope after 0.002 angstrom offset: 0.2697 eV/angstrom
CBM resulting error in D, seen, predicted: 2.3345, 2.2652 eV
CBM best strain step for 1 meV noise: 0.0069 (dimensionless)
PASS
```
